# First-Order Intervalley Phonon Scattering Between Isotropic Parabolic Valleys: a numerical check

```python
"""First-order intervalley phonon scattering between isotropic parabolic valleys.
Result under test, for equal masses m and squared coupling D1^2 |k'-k|^2:
  rate = Z pi D1^2/(rho w) * N * g(E') * 2 m (E+E')/hbar^2
E, E': initial and final kinetic energies; k, k': wavevectors from the minima;
Z: number of final valleys; rho: mass density; w: phonon angular frequency;
N: n+1 (emission) or n (absorption); g: states per volume, energy, valley, spin.
Wavevectors are in 1/nm and energies in eV unless a name says SI.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal

HBAR, QE, M0, KB = sc.hbar, sc.e, sc.m_e, sc.k
H2 = HBAR**2 / (2 * M0) / QE * 1e18       # hbar^2/(2 m0), eV nm^2

# Rough silicon-like inputs
ml, mt = 0.92, 0.19
md = (ml * mt**2)**(1 / 3)
ma = (ml + 2 * mt) / 3
D1, phonon, rho, T, Z = 4.0, 0.018, 2330.0, 300.0, 4
E = 0.100
D0_cm, phonon0 = 2e8, 0.059               # allowed process, for comparison
alpha, speed, density_cm, lattice = 0.5, 3000.0, 1e17, 0.543
T_hot = 400.0
sigma = 0.003                            # Gaussian energy width in box sums


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b, tol)


def bose(energy, temp):
    return 1 / np.expm1(energy * QE / (KB * temp))


def dos(energy, mass):
    """States per eV, nm^3, valley and spin."""
    si = (mass * M0)**1.5 * np.sqrt(energy * QE) / (np.sqrt(2) * np.pi**2 * HBAR**3)
    return si * QE * 1e-27


def first_rate(energy, sign, temp=T, loss=False):
    """sign=+1 emission, -1 absorption; optional momentum-loss weighting."""
    final = energy - sign * phonon
    if final <= 0:
        return 0.0
    occupation = bose(phonon, temp) + (sign == 1)
    omega = phonon * QE / HBAR
    factor = energy + (5 / 3 if loss else 1) * final
    return (Z * np.sqrt(2) * (md * M0)**2.5 * (D1 * QE)**2 * occupation
            * np.sqrt(final * QE) * factor * QE / (np.pi * HBAR**5 * rho * omega))


def zero_rate(energy, sign):
    final = energy - sign * phonon0
    if final <= 0:
        return 0.0
    omega = phonon0 * QE / HBAR
    g_si = dos(final, md) / QE * 1e27
    return (Z * np.pi * (D0_cm * 100 * QE)**2 / (rho * omega)
            * (bose(phonon0, T) + (sign == 1)) * g_si)


def box_sums(k, masses, final, length, nonpar=0.0):
    """Sum over periodic-box states, divided by volume, with weights:
    1, |k'-k|^2, |k'-k|^2(1-k'.k/k^2), (k'-k)_z^2."""
    k = np.asarray(k, float)
    coef = H2 / np.asarray(masses, float)
    step = 2 * np.pi / length
    top = final + 7 * sigma
    limits = np.sqrt(top * (1 + nonpar * top) / coef)
    x, y, z = [step * np.arange(-int(q / step) - 1, int(q / step) + 2) for q in limits]
    y, z = y[:, None], z[None, :]
    plane = coef[1] * y**2 + coef[2] * z**2
    side = (y - k[1])**2 + (z - k[2])**2
    result = np.zeros(4)
    for xx in x:
        gamma = coef[0] * xx**2 + plane
        energy = gamma if nonpar == 0 else 2 * gamma / (1 + np.sqrt(1 + 4 * nonpar * gamma))
        weight = np.exp(-0.5 * ((energy - final) / sigma)**2)
        delta2 = (xx - k[0])**2 + side
        loss = 1 - (xx * k[0] + y * k[1] + z * k[2]) / np.dot(k, k)
        result += [weight.sum(), (weight * delta2).sum(),
                   (weight * delta2 * loss).sum(), (weight * (z - k[2])**2).sum()]
    return result / (length**3 * sigma * np.sqrt(2 * np.pi))


# Golden rule: exact decay of one level into a dense, finite-width set.
spacing, coupling = 0.01, 0.0126
levels = spacing * np.arange(-600, 601)
ham = np.diag(np.r_[0.0, levels])
ham[0, 1:] = ham[1:, 0] = coupling
values, vectors = eigh(ham)
survival = [abs(np.sum(vectors[0]**2 * np.exp(-1j * values * t)))**2 for t in (10, 20)]
decay = np.log(survival[0] / survival[1]) / 10
golden = 2 * np.pi * coupling**2 / spacing
close(decay, golden, 0.01)                # finite bandwidth shifts it by about 0.5%

# Oscillator step 2 -> 3, in units hbar = mass = frequency = 1.
x = np.linspace(-9, 9, 1801)
dx = x[1] - x[0]
_, osc = eigh_tridiagonal(1 / dx**2 + x**2 / 2, -0.5 / dx**2 * np.ones(len(x) - 1),
                          select='i', select_range=(0, 3))
close(np.sum(osc[:, 3] * x * osc[:, 2])**2, 1.5, 1e-3)

# Running-wave amplitude in a ring: total mass must enter the denominator.
sites, mass = 12, 2.0
ident = np.eye(sites)
spring = 3 * ident - np.roll(ident, 1, axis=0) - np.roll(ident, -1, axis=0)
w2, modes = eigh(spring / mass)
cov = (modes / (2 * mass * np.sqrt(w2))) @ modes.T
q = 2 * np.pi * 2 / sites
wave = np.exp(1j * q * np.arange(sites)) / sites
freq = np.sqrt((1 + 4 * np.sin(q / 2)**2) / mass)
close(np.real(wave.conj() @ cov @ wave), 1 / (2 * sites * mass * freq), 1e-10)

# Thermal phonon number from the explicit ladder sum.
n = np.arange(500)
boltz = np.exp(-n * phonon * QE / (KB * T))
close(np.sum(n * boltz) / boltz.sum(), bose(phonon, T), 1e-10)

# Main box sums; direction of the initial wavevector is deliberately oblique.
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
k = np.sqrt(md * E / H2)
Ee, Ea = E - phonon, E + phonon
ke, ka = np.sqrt(md * Ee / H2), np.sqrt(md * Ea / H2)
small = box_sums(k * direction, [md] * 3, Ee, 400)
emit = box_sums(k * direction, [md] * 3, Ee, 600)
absorb = box_sums(k * direction, [md] * 3, Ea, 400)
close(small[1], emit[1], 1e-4)
omega = phonon * QE / HBAR
box_rates, box_losses = [], []
for sums, sign, final in ((emit, 1, Ee), (absorb, -1, Ea)):
    # Golden rule times squared phonon amplitude, before any angular formula.
    occupation = bose(phonon, T) + (sign == 1)
    prefactor = (2 * np.pi / HBAR) * HBAR * occupation / (2 * rho * omega)
    prefactor *= Z * (D1 * QE)**2 / (QE * 1e-45)
    box_rates.append(prefactor * sums[1])
    box_losses.append(prefactor * sums[2])
    close(sums[0], dos(final, md), 1e-3)  # finite Gaussian width
    close(box_rates[-1], first_rate(E, sign), 1e-3)
    close(box_losses[-1], first_rate(E, sign, loss=True), 1e-3)
    kf2 = md * final / H2
    close(sums[3] / sums[0], (k * direction[2])**2 + kf2 / 3, 1e-3)

# Unequal masses: the plain energy sum must fail, the weighted sum must hold.
mf = 0.60
unequal = box_sums(k * direction, [mf] * 3, Ea, 400)
close(unequal[1], dos(Ea, mf) * (md * E + mf * Ea) / H2, 1e-3)
assert abs(unequal[1] / (dos(Ea, mf) * md * (E + Ea) / H2) - 1) > 0.2

# Detailed balance between the two energy shells, using only box sums.
reverse = box_sums(ke * direction, [md] * 3, E, 400)
forward_flow = reverse[0] * emit[1] * (bose(phonon, T) + 1) * np.exp(-E * QE / (KB * T))
back_flow = emit[0] * reverse[1] * bose(phonon, T) * np.exp(-Ee * QE / (KB * T))
close(forward_flow, back_flow, 1e-3)

# Ellipsoids with perpendicular long axes. Three axes integrate a quadratic exactly.
initial_masses, final_masses = np.array([mt, mt, ml]), [ml, mt, mt]
aniso = []
for axis in range(3):
    kvec = np.zeros(3)
    kvec[axis] = np.sqrt(initial_masses[axis] * E / H2)
    aniso.append(box_sums(kvec, final_masses, Ee, 500)[1] / emit[1])
close(np.mean(aniso), ma / md, 2e-3)

# Nonparabolic energy E(1+alpha E)=hbar^2 k^2/(2m), overlap factor left at one.
k_np = np.sqrt(md * E * (1 + alpha * E) / H2)
nonpar_ratio = box_sums(k_np * direction, [md] * 3, Ee, 400, alpha)[1] / emit[1]


def dispersive_sum(group_speed):
    """Emission plus absorption, phonon energy linear in one deviation component."""
    slope = HBAR * group_speed / QE * 1e9
    c, w = np.polynomial.legendre.leggauss(40)
    ci, cf = c[:, None], c[None, :]
    coef, total = H2 / md, 0.0
    for s in (1, -1):
        right = E - s * phonon + s * slope * k * ci
        kp = (-s * slope * cf + np.sqrt((slope * cf)**2 + 4 * coef * right)) / (2 * coef)
        energy = phonon + slope * (kp * cf - k * ci)
        assert energy.min() > 0
        delta2 = k**2 + kp**2 - 2 * k * kp * ci * cf
        value = kp**2 / (2 * coef * kp + s * slope * cf) * delta2
        value *= (bose(energy, T) + (s == 1)) / energy
        total += np.sum(w[:, None] * w[None, :] * value)
    return total


flat = dispersive_sum(0.0)
close(flat / dispersive_sum(1e-3), 1, 1e-8)
dispersion_ratio = dispersive_sum(speed) / flat

rates = [first_rate(E, s) for s in (1, -1)]
losses = [first_rate(E, s, loss=True) for s in (1, -1)]
allowed = zero_rate(E, 1) + zero_rate(E, -1)
hot = sum(first_rate(E, s, T_hot) for s in (1, -1))
delta_rms = np.sqrt(k**2 + ke**2)
Nc = 12 * (md * M0 * KB * T / (2 * np.pi * HBAR**2))**1.5 * 1e-6
edge_fill = density_cm / Nc
final_fill = edge_fill * np.exp(-Ee * QE / (KB * T))
assert edge_fill < 0.05

print(f"longitudinal, transverse mass: {ml:.2f}, {mt:.2f} m0")
print(f"density-of-states mass md: {md:.4f} m0")
print(f"arithmetic mean mass ma: {ma:.4f} m0")
print(f"first-order coupling D1: {D1:.1f} eV")
print(f"phonon energy: {phonon*1e3:.1f} meV")
print(f"mass density: {rho/1000:.2f} g/cm3")
print(f"lattice temperature: {T:.0f} K; final valleys: {Z}")
print(f"phonon number n: {bose(phonon,T):.4f}")
print(f"initial kinetic energy: {E:.3f} eV")
print(f"final energy, emission, absorption: {Ee:.3f}, {Ea:.3f} eV")
print(f"initial wavevector: {k:.4f} 1/nm")
print(f"final wavevector, emission, absorption: {ke:.4f}, {ka:.4f} 1/nm")
print(f"emission mean squared deviation: {k*k+ke*ke:.4f} 1/nm2")
print(f"emission rms deviation: {delta_rms:.4f} 1/nm")
print(f"emission effective coupling: {D1*delta_rms*1e7:.3e} eV/cm")
print(f"emission reversal/forward weight: {((k+ke)/(k-ke))**2:.1f}")
print(f"final DOS, emission: {dos(Ee,md):.5f} 1/(eV nm3), per valley and spin")
print(f"final DOS, absorption: {dos(Ea,md):.5f} 1/(eV nm3), per valley and spin")
print(f"emission rate, formula: {rates[0]:.4e} 1/s")
print(f"emission rate, box sum: {box_rates[0]:.4e} 1/s")
print(f"absorption rate, formula: {rates[1]:.4e} 1/s")
print(f"absorption rate, box sum: {box_rates[1]:.4e} 1/s")
print(f"total first-order rate: {sum(rates):.4e} 1/s")
print(f"mean time between first-order events: {1e12/sum(rates):.3f} ps")
print(f"total momentum-loss rate: {sum(losses):.4e} 1/s")
print(f"momentum-loss/scattering rate: {sum(losses)/sum(rates):.4f}")
print(f"box-size relative shift, 400 to 600 nm: {emit[1]/small[1]-1:.2e}")
print(f"Gaussian energy width in box sums: {sigma*1e3:.1f} meV")
print(f"golden-rule test, exact/formula decay: {decay/golden:.5f}")
print(f"unequal-mass test, final mass: {mf:.2f} m0")
print(f"unequal masses, box/plain-energy-sum: {unequal[1]/(dos(Ea,mf)*md*(E+Ea)/H2):.4f}")
for energy in (0.01, 0.02, 0.05, 0.10, 0.20):
    em, ab = first_rate(energy, 1), first_rate(energy, -1)
    print(f"E={energy:.2f} eV: emission {em:.3e}, absorption {ab:.3e}, total {em+ab:.3e} 1/s")
print(f"ellipsoid/isotropic emission, initial average: {np.mean(aniso):.4f}")
print(f"same ratio, smallest and largest axis value: {min(aniso):.4f}, {max(aniso):.4f}")
print(f"nonparabolicity: {alpha:.2f} 1/eV")
print(f"nonparabolic/parabolic emission: {nonpar_ratio:.4f}")
print(f"trial phonon group speed: {speed/1000:.1f} km/s")
print(f"phonon energy shift at rms deviation: {HBAR*speed*delta_rms*1e9/QE*1e3:.3f} meV")
print(f"dispersive/flat-phonon total rate: {dispersion_ratio:.4f}")
print(f"lattice constant: {lattice:.3f} nm")
print(f"rms deviation/(2 pi/lattice constant): {delta_rms*lattice/(2*np.pi):.4f}")
print(f"electron density for filling estimate: {density_cm:.1e} 1/cm3")
print(f"band-edge filling: {edge_fill:.3e}; emission final-state filling: {final_fill:.3e}")
print(f"first-order total at {T_hot:.0f} K: {hot:.4e} 1/s; ratio to {T:.0f} K: {hot/sum(rates):.4f}")
print(f"allowed coupling, phonon: {D0_cm:.1e} eV/cm, {phonon0*1e3:.1f} meV")
print(f"allowed zeroth-order total: {allowed:.4e} 1/s")
print(f"first-order/allowed rate: {sum(rates)/allowed:.4f}")
print(f"broadening hbar*(both rates): {HBAR*(sum(rates)+allowed)/QE*1e3:.3f} meV")
print("done: every assertion held")
```

It prints:

```
longitudinal, transverse mass: 0.92, 0.19 m0
density-of-states mass md: 0.3214 m0
arithmetic mean mass ma: 0.4333 m0
first-order coupling D1: 4.0 eV
phonon energy: 18.0 meV
mass density: 2.33 g/cm3
lattice temperature: 300 K; final valleys: 4
phonon number n: 0.9938
initial kinetic energy: 0.100 eV
final energy, emission, absorption: 0.082, 0.118 eV
initial wavevector: 0.9185 1/nm
final wavevector, emission, absorption: 0.8318, 0.9978 1/nm
emission mean squared deviation: 1.5355 1/nm2
emission rms deviation: 1.2391 1/nm
emission effective coupling: 4.957e+07 eV/cm
emission reversal/forward weight: 406.9
final DOS, emission: 0.17775 1/(eV nm3), per valley and spin
final DOS, absorption: 0.21323 1/(eV nm3), per valley and spin
emission rate, formula: 2.7511e+11 1/s
emission rate, box sum: 2.7515e+11 1/s
absorption rate, formula: 1.9704e+11 1/s
absorption rate, box sum: 1.9705e+11 1/s
total first-order rate: 4.7215e+11 1/s
mean time between first-order events: 2.118 ps
total momentum-loss rate: 6.2589e+11 1/s
momentum-loss/scattering rate: 1.3256
box-size relative shift, 400 to 600 nm: -2.46e-10
Gaussian energy width in box sums: 3.0 meV
golden-rule test, exact/formula decay: 1.00506
unequal-mass test, final mass: 0.60 m0
unequal masses, box/plain-energy-sum: 1.4693
E=0.01 eV: emission 0.000e+00, absorption 1.673e+10, total 1.673e+10 1/s
E=0.02 eV: emission 5.194e+09, absorption 2.975e+10, total 3.494e+10 1/s
E=0.05 eV: emission 7.743e+10, absorption 8.096e+10, total 1.584e+11 1/s
E=0.10 eV: emission 2.751e+11, absorption 1.970e+11, total 4.721e+11 1/s
E=0.20 eV: emission 8.603e+11, absorption 5.135e+11, total 1.374e+12 1/s
ellipsoid/isotropic emission, initial average: 1.3481
same ratio, smallest and largest axis value: 0.9323, 2.1797
nonparabolicity: 0.50 1/eV
nonparabolic/parabolic emission: 1.1549
trial phonon group speed: 3.0 km/s
phonon energy shift at rms deviation: 2.447 meV
dispersive/flat-phonon total rate: 1.0285
lattice constant: 0.543 nm
rms deviation/(2 pi/lattice constant): 0.1071
electron density for filling estimate: 1.0e+17 1/cm3
band-edge filling: 3.644e-03; emission final-state filling: 1.528e-04
first-order total at 400 K: 6.2834e+11 1/s; ratio to 300 K: 1.3308
allowed coupling, phonon: 2.0e+08 eV/cm, 59.0 meV
allowed zeroth-order total: 6.4822e+11 1/s
first-order/allowed rate: 0.7284
broadening hbar*(both rates): 0.737 meV
done: every assertion held
```
